# Reading a monolayer's polarisability from a supercell dielectric constant: test program

```python
"""
Result under test: a monolayer in a periodic cell of height L has in-plane
dielectric constant eps(L) = 1 + 4 pi alpha / L, with alpha independent of L.
alpha : 2D polarisability (Gaussian, angstrom); q : in-plane wavevector (1/angstrom)
Independent roads: Ewald sums for a lattice of point dipoles, and a
finite-difference solution of Poisson's equation for slabs and thin sheets.
All lengths are in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erfc

pi = np.pi


def local_field(period, height, axis, eta=0.35):
    """Field at a dipole per unit dipole, zero macroscopic field (Ewald)."""
    cell = np.array([period, period, height])
    volume = np.prod(cell)
    n_real = np.ceil(6.5 / eta / cell).astype(int)
    n_recip = np.ceil(13 * eta * cell / (2 * pi)).astype(int)

    def vectors(counts, steps):
        axes = [np.arange(-n, n + 1) * s for n, s in zip(counts, steps)]
        points = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
        return points[np.sum(points**2, axis=1) > 1e-12]

    R = vectors(n_real, cell)
    r = np.linalg.norm(R, axis=1)
    gauss = 2 * eta / np.sqrt(pi) * np.exp(-(eta * r)**2)
    B = erfc(eta * r) / r**3 + gauss / r**2
    C = 3 * erfc(eta * r) / r**5 + gauss * (2 * eta**2 + 3 / r**2) / r**2
    real_part = np.sum(R[:, axis]**2 * C - B)
    G = vectors(n_recip, 2 * pi / cell)
    G2 = np.sum(G**2, axis=1)
    recip_part = -4 * pi / volume * np.sum(
        G[:, axis]**2 / G2 * np.exp(-G2 / (4 * eta**2)))
    return real_part + recip_part + 4 * eta**3 / (3 * np.sqrt(pi))


def solve_potential(eps_par, eps_perp, h, q):
    """Total potential for a unit external potential uniform along z."""
    n = len(eps_par)
    right = np.roll(eps_perp, -1)
    face = 2 * eps_perp * right / (eps_perp + right)
    i = np.arange(n)
    matrix = np.zeros((n, n))
    matrix[i, i] = (face + np.roll(face, 1)) / h**2 + eps_par * q**2
    matrix[i, (i + 1) % n] -= face / h**2
    matrix[(i + 1) % n, i] -= face / h**2
    return np.linalg.solve(matrix, np.full(n, q**2))


def slab_eps(height, thickness, eps_slab, h=0.05, q=1e-3):
    profile = np.ones(round(height / h))
    profile[:round(thickness / h)] = eps_slab
    return 1 / np.mean(solve_potential(profile, profile, h, q))


def sheet_screening(height, alpha, q, h):
    """Screening at the sheet, and inverse macroscopic dielectric constant."""
    n = round(height / h)
    parallel = np.ones(n)
    parallel[0] += 4 * pi * alpha / h
    phi = solve_potential(parallel, np.ones(n), h, q)
    return 1 / phi[0], np.mean(phi)


# Inputs and the formula's answers
L1, L2, eps1 = 20.0, 40.0, 3.0
alpha = L1 * (eps1 - 1) / (4 * pi)
eps2 = 1 + 4 * pi * alpha / L2
assert abs(alpha - 3.18) < 0.005
print(f"cell heights: {L1:.0f} and {L2:.0f} angstrom; input eps: {eps1:.2f}")
print(f"2D polarisability alpha: {alpha:.4f} angstrom")
print(f"sheet susceptibility 4 pi alpha: {4*pi*alpha/10:.3f} nm")
print(f"screening length 2 pi alpha: {2*pi*alpha:.2f} angstrom")
print(f"predicted eps at second height: {eps2:.4f}")
d_eps = 0.01
for L in (L1, L2):
    print(f"alpha error for eps error {d_eps} at L={L:.0f} angstrom: "
          f"{L*d_eps/(4*pi):.4f} angstrom")

# Dipole lattice: calibrate at L1, then compute anew at L2
a = 7.0
lorentz = local_field(a, a, 0)
assert abs(lorentz * a**3 / (4 * pi / 3) - 1) < 1e-8
T1 = local_field(a, L1, 0)
inverse_bare = T1 + 4 * pi / (a**2 * L1 * (eps1 - 1))


def dipole_eps(height, axis):
    return 1 + 4 * pi / (a**2 * height) / (
        inverse_bare - local_field(a, height, axis))


eps_dipole2 = dipole_eps(L2, 0)
assert abs(eps_dipole2 - eps2) < 1e-5
print(f"dipole lattice period: {a:.1f} angstrom")
print(f"bare dipole polarisability: {1/inverse_bare:.3f} angstrom^3")
print(f"dipole lattice eps at L={L2:.0f} angstrom: {eps_dipole2:.7f}")

# Exponential coupling between periodic images
g = 2 * pi / a
L_test = 14.0
T_far = local_field(a, L2, 0)
shift = local_field(a, L_test, 0) - T_far
shift_formula = -8 * pi * g / a**2 * np.exp(-g * L_test)
assert abs(shift / shift_formula - 1) < 0.02
print(f"image field coefficient at L={L_test:.0f} angstrom, Ewald: "
      f"{shift:.4e} angstrom^-3")
print(f"same, leading exponential: {shift_formula:.4e} angstrom^-3")
alpha_far = L2 * (eps_dipole2 - 1) / (4 * pi)
for L in (a, L_test, L1):
    alpha_L = L * (dipole_eps(L, 0) - 1) / (4 * pi)
    print(f"relative alpha shift from images at L={L:.0f} angstrom: "
          f"{alpha_L/alpha_far-1:.3e}")

# Normal direction: the inverse dielectric constant is linear in 1/L
perp1, perp2 = dipole_eps(L1, 2), dipole_eps(L2, 2)
alpha_perp = L1 * (1 - 1 / perp1) / (4 * pi)
perp2_formula = 1 / (1 - 4 * pi * alpha_perp / L2)
wrong1, wrong2 = [L * (e - 1) / (4 * pi) for L, e in ((L1, perp1), (L2, perp2))]
assert abs(perp2 - perp2_formula) < 1e-5
assert abs(wrong1 / wrong2 - 1) > 0.05
print(f"normal eps at the two heights, Ewald: {perp1:.5f}, {perp2:.5f}")
print(f"normal alpha: {alpha_perp:.4f} angstrom; "
      f"predicted second normal eps: {perp2_formula:.5f}")
print(f"linear rule misused for normal alpha: {wrong1:.4f}, {wrong2:.4f} angstrom")

# Finite-thickness slab: the product (eps_slab - 1) * thickness is fixed
for thickness in (6.6, 5.0):
    eps_slab = 1 + 4 * pi * alpha / thickness
    result1 = slab_eps(L1, thickness, eps_slab)
    result2 = slab_eps(L2, thickness, eps_slab)
    assert abs(result1 - eps1) < 1e-3 and abs(result2 - eps2) < 1e-3
    print(f"slab thickness {thickness:.1f} angstrom: slab eps {eps_slab:.3f}; "
          f"Poisson cell eps {result1:.5f}, {result2:.5f}")

# Thin sheet at finite q, from the supercell limit to the isolated limit
for L, q in ((20.0, 0.001), (20.0, 0.05), (40.0, 0.05), (300.0, 0.05)):
    numerical, inverse_macro = sheet_screening(L, alpha, q, 0.2)
    formula = 1 + 2 * pi * alpha * q / np.tanh(q * L / 2)
    macro_formula = 1 - 4 * pi * alpha / L / formula
    assert abs(numerical - formula) < 1e-3
    assert abs(inverse_macro - macro_formula) < 1e-3
    print(f"L={L:.0f} angstrom, q={q:.3f} 1/angstrom: sheet screening "
          f"{numerical:.5f} (formula {formula:.5f}), eps_M {1/inverse_macro:.5f}")
isolated = 1 + 2 * pi * alpha * 0.05
assert abs(numerical - isolated) < 1e-3
print(f"isolated-sheet screening at q=0.050 1/angstrom: {isolated:.5f}")
coarse = sheet_screening(20.0, alpha, 0.05, 0.2)[0]
fine = sheet_screening(20.0, alpha, 0.05, 0.1)[0]
assert abs(coarse - fine) < 1e-4
print(f"sheet screening shift on halving grid step: {fine-coarse:.2e}")

# Sizes of neglected effects, with rough CrI3-like parameters
barrier_eV, vacuum_gap = 5.0, L1 - 6.6
kappa = np.sqrt(2 * const.m_e * barrier_eV * const.e) / const.hbar * 1e-10
tail = np.exp(-kappa * vacuum_gap)
wavelength_nm = 1550.0
photon_eV = const.h * const.c / (wavelength_nm * 1e-9 * const.e)
q_light = 2 * pi / (wavelength_nm * 10)
oscillator_eV, phonon_eV = 4.0, 0.03
dispersion = 1 / (1 - (photon_eV / oscillator_eV)**2)
ionic_ratio = 1 / (1 - (photon_eV / phonon_eV)**2)
assert tail < 1e-5 and abs(ionic_ratio) < 0.01
print(f"vacuum gap: {vacuum_gap:.1f} angstrom; barrier: {barrier_eV:.1f} eV")
print(f"tail decay constant: {kappa:.3f} 1/angstrom; amplitude factor: {tail:.2e}")
print(f"photon energy at {wavelength_nm:.0f} nm: {photon_eV:.4f} eV")
print(f"isolated-sheet 2 pi alpha q at that wavelength: {2*pi*alpha*q_light:.5f}")
print(f"oscillator energy: {oscillator_eV:.1f} eV; alpha factor: {dispersion:.4f}")
print(f"eps with dispersion at the two heights: "
      f"{1+(eps1-1)*dispersion:.4f}, {1+(eps2-1)*dispersion:.4f}")
print(f"phonon energy: {phonon_eV:.2f} eV; ionic response relative to static: "
      f"{ionic_ratio:.2e}")
print("checks complete")
```

It prints:

```
cell heights: 20 and 40 angstrom; input eps: 3.00
2D polarisability alpha: 3.1831 angstrom
sheet susceptibility 4 pi alpha: 4.000 nm
screening length 2 pi alpha: 20.00 angstrom
predicted eps at second height: 2.0000
alpha error for eps error 0.01 at L=20 angstrom: 0.0159 angstrom
alpha error for eps error 0.01 at L=40 angstrom: 0.0318 angstrom
dipole lattice period: 7.0 angstrom
bare dipole polarisability: 51.073 angstrom^3
dipole lattice eps at L=40 angstrom: 2.0000011
image field coefficient at L=14 angstrom, Ewald: -1.6180e-06 angstrom^-3
same, leading exponential: -1.6055e-06 angstrom^-3
relative alpha shift from images at L=7 angstrom: -1.298e-01
relative alpha shift from images at L=14 angstrom: -2.523e-04
relative alpha shift from images at L=20 angstrom: -1.148e-06
normal eps at the two heights, Ewald: 1.38746, 1.16229
normal alpha: 0.4445 angstrom; predicted second normal eps: 1.16229
linear rule misused for normal alpha: 0.6167, 0.5166 angstrom
slab thickness 6.6 angstrom: slab eps 7.061; Poisson cell eps 2.99996, 1.99992
slab thickness 5.0 angstrom: slab eps 9.000; Poisson cell eps 2.99994, 1.99991
L=20 angstrom, q=0.001 1/angstrom: sheet screening 3.00007 (formula 3.00007), eps_M 2.99987
L=20 angstrom, q=0.050 1/angstrom: sheet screening 3.16393 (formula 3.16395), eps_M 2.71831
L=40 angstrom, q=0.050 1/angstrom: sheet screening 2.31302 (formula 2.31304), eps_M 1.76160
L=300 angstrom, q=0.050 1/angstrom: sheet screening 1.99999 (formula 2.00000), eps_M 1.07143
isolated-sheet screening at q=0.050 1/angstrom: 2.00000
sheet screening shift on halving grid step: 1.45e-05
vacuum gap: 13.4 angstrom; barrier: 5.0 eV
tail decay constant: 1.146 1/angstrom; amplitude factor: 2.15e-07
photon energy at 1550 nm: 0.7999 eV
isolated-sheet 2 pi alpha q at that wavelength: 0.00811
oscillator energy: 4.0 eV; alpha factor: 1.0417
eps with dispersion at the two heights: 3.0833, 2.0417
phonon energy: 0.03 eV; ionic response relative to static: -1.41e-03
checks complete
```
